# Why Fick's law stays exact in a short one-speed flux channel: a numerical check

```python
# Result under test: for steady, field-free carriers with velocities +v and -v,
#   F = -(v*lam/2) dn/dx  for any channel length L, and
#   F = (a - b)*lam/(lam + L)  for injected fluxes a (left) and b (right).
# lam: mean path before a reversal; n = (Fplus + Fminus)/v; F = Fplus - Fminus.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq


def follow_carriers(length, carriers, rng):
    """Random flights, lengths in units of lam; returns transmission and D/(v lam)."""
    planes = np.array([0.1, 0.9]) * length
    crossings = np.zeros(2)
    position = np.zeros(carriers)
    direction, transmitted = 1, 0
    while position.size:
        new = position + direction * rng.exponential(1.0, position.size)
        for i, plane in enumerate(planes):
            crossings[i] += np.count_nonzero((position < plane) != (new < plane))
        transmitted += np.count_nonzero(new >= length)
        position = new[(new > 0) & (new < length)]
        direction = -direction
    trans = transmitted / carriers
    density_times_v = crossings / carriers
    slope = (density_times_v[1] - density_times_v[0]) / (planes[1] - planes[0])
    return trans, -trans / slope


def fluxes_at(rates, length, left, right, position):
    """Solve d(Fplus,Fminus)/dx = rates @ (Fplus,Fminus) with injected fluxes."""
    transfer = expm(rates * length)
    back = (right - transfer[1, 0] * left) / transfer[1, 1]
    return expm(rates * position) @ np.array([left, back])


def angular_slab(cosines, weights, thickness, cells):
    """Isotropic scattering in a slab; thickness in collision mean free paths.
    Left injection is 1 in all forward directions, right injection is 0.
    Returns transmission, local D over bulk D at mid-slab, second moment over
    density at the left edge, and the second-moment balance ratio."""
    tau = thickness / cells / cosines
    keep, lost = np.exp(-tau), -np.expm1(-tau)
    response, direct = np.zeros((cells, cells)), np.zeros(cells)
    incoming, beam = np.zeros((len(cosines), cells)), np.ones(len(cosines))
    for j in range(cells):
        source = np.zeros(cells)
        source[j] = 1.0
        outgoing = incoming * keep[:, None] + lost[:, None] * source
        response[j] = weights @ (source + (incoming - outgoing) / tau[:, None])
        direct[j] = weights @ (beam * lost / tau)
        incoming, beam = outgoing, beam * keep
    mean_response = 0.5 * (response + response[::-1, ::-1])
    density = np.linalg.solve(np.eye(cells) - mean_response, 0.5 * direct)
    right_exit = beam + incoming @ density
    left_exit = incoming @ density[::-1]
    first, second = weights * cosines, weights * cosines**2
    trans = first @ right_exit / first.sum()
    flux = 0.5 * first @ right_exit
    mid = cells // 2
    slope = (density[mid] - density[mid - 1]) * cells / thickness
    local_d = -flux / slope / second.sum()
    moment_left = 0.5 * second @ (1 + left_exit)
    moment_right = 0.5 * second @ right_exit
    edge_ratio = moment_left / (0.5 * weights @ (1 + left_exit))
    balance = (moment_left - moment_right) / (thickness * flux)
    return trans, local_d, edge_ratio, balance


# Rough typical inputs, InGaAs quantum-well channel below threshold (SI units)
L, mass, mobility, temp = 30e-9, 0.045 * const.m_e, 0.8, 300.0
n_source, drain_volt = 1e14, 0.050
gate_cap, alpha_ev, tilt_volt = 1e-2, 1.2, 0.010
q, kT = const.e, const.k * temp
v = np.sqrt(2 * kT / (np.pi * mass))
D = mobility * kT / q
lam = 2 * D / v
ratio = L / lam
trans = lam / (lam + L)
n_drain = n_source * np.exp(-q * drain_volt / kT)
a, b = v * n_source / 2, v * n_drain / 2
F = trans * (a - b)

# Thermal mean of |v_x| from the Maxwell distribution
spread = np.sqrt(kT / mass)
mean_abs = 2 * spread * quad(lambda u: u * np.exp(-u * u / 2), 0, 12)[0]
mean_abs /= np.sqrt(2 * np.pi)
assert abs(mean_abs / v - 1) < 1e-8
assert ratio < 1

# Individual carriers: tolerances are several statistical standard errors
rng = np.random.default_rng(12345)
flights = []
for r in (ratio, 1.0, 4.0):
    t_sim, d_sim = follow_carriers(r, 400000, rng)
    assert abs(t_sim - 1 / (1 + r)) < 0.004
    assert abs(d_sim - 0.5) < 0.0125
    flights.append((r, t_sim, d_sim))

# Density profile and Fick's law from the two flux equations
static = np.array([[-1.0, 1.0], [-1.0, 1.0]]) / lam
n_at = [fluxes_at(static, L, a, b, x).sum() / v for x in (0, L / 2, L)]
assert abs(n_at[0] / (n_source - F / v) - 1) < 1e-9
assert abs(n_at[2] / (n_drain + F / v) - 1) < 1e-9
step = L / 100
for x in (0.1 * L, 0.5 * L, 0.9 * L):
    up, down = (fluxes_at(static, L, a, b, x + s).sum() / v for s in (step, -step))
    here = fluxes_at(static, L, a, b, x)
    assert abs(-D * (up - down) / (2 * step) / (here[0] - here[1]) - 1) < 1e-8
    assert abs((here[0] - here[1]) / F - 1) < 1e-9

# Alternating fluxes: Fick's law acquires a relaxation factor
relax = lam / (2 * v)
omega = 1 / relax
moving = static + np.diag([-1j, 1j]) * omega / v
up, down = (fluxes_at(moving, L, 1, 0, L / 2 + s).sum() / v for s in (step, -step))
here = fluxes_at(moving, L, 1, 0, L / 2)
ac_factor = -(here[0] - here[1]) / ((up - down) / (2 * step)) / D
assert abs(ac_factor - 1 / (1 + 1j * omega * relax)) < 1e-4

# Constant downhill field: the field turns back part of the uphill flux
eps = q * tilt_volt / kT / L
tilted = static + np.array([[0, eps], [0, eps]])
t_tilt = 1 - fluxes_at(tilted, L, 1, 0, 0)[1]
ell = -np.expm1(-eps * L) / eps
assert abs(t_tilt - lam / (lam + ell)) < 1e-9

# Transport solver with one |v_x| (collision path lam/2), then with all angles
one = angular_slab(np.array([1.0]), np.array([1.0]), 2 * ratio, 160)
assert abs(one[0] - trans) < 1e-4 and abs(one[1] - 1) < 1e-3
assert abs(one[2] - 1) < 1e-9
nodes, gauss = np.polynomial.legendre.leggauss(64)
cosines, weights = np.cos(np.pi / 4 * (nodes + 1)), gauss / 2
thickness = ratio * np.pi / 2   # gives the same bulk D and the same mean |v_x|
coarse = angular_slab(cosines, weights, thickness, 80)
planar = angular_slab(cosines, weights, thickness, 160)
assert abs(planar[0] - coarse[0]) < 1e-3 and abs(planar[1] - coarse[1]) < 5e-3
assert abs(planar[3] - 1) < 2e-3          # second moment still falls linearly
assert abs(planar[2] - 0.5) > 0.01        # but is not a fixed multiple of density
assert abs(planar[1] - 1) > 0.05          # so the local diffusivity is not D

# Sizes of neglected effects
dos = mass * kT / (np.pi * const.hbar**2)
eta = brentq(lambda e: dos * np.log1p(np.exp(e)) - n_source, -20, 5)
half = quad(lambda u: np.sqrt(u) / (1 + np.exp(u - eta)), 0, 40)[0]
v_degenerate = half * 2 / np.sqrt(np.pi) / np.log1p(np.exp(eta))
einstein = np.log1p(np.exp(eta)) * (1 + np.exp(-eta))
a_np = alpha_ev * kT / q
v_nonpar = quad(lambda u: np.sqrt(u * (1 + a_np * u)) * np.exp(-u), 0, 40)[0]
v_nonpar /= (1 + 2 * a_np) * np.sqrt(np.pi) / 2
barrier = -eta * kT
decay = 2 * L * np.sqrt(2 * mass * kT) / const.hbar
tunnel_flat = quad(lambda u: np.exp(u - decay * np.sqrt(u)), 0, -eta)[0]
hbar_w = const.hbar * np.sqrt(2 * barrier / mass) / (L / 2)
tunnel_round = quad(lambda u: np.exp(-u) / (1 + np.exp(-2 * np.pi * u * kT / hbar_w)),
                    eta, 40)[0] - 1
self_volt = q * (n_at[0] - n_at[2]) / gate_cap
t_half = (lam / 2) / (lam / 2 + L)
naive = D * (n_source - n_drain) / L

print(f"channel length L = {L*1e9:.1f} nm")
print(f"effective mass = {mass/const.m_e:.3f} m0 (rough)")
print(f"mobility = {mobility*1e4:.0f} cm2/Vs (rough)")
print(f"temperature = {temp:.0f} K")
print(f"thermal energy kT = {kT/q*1e3:.2f} meV")
print(f"source reservoir density = {n_source*1e-4:.3e} cm^-2")
print(f"drain voltage = {drain_volt*1e3:.0f} mV")
print(f"drain reservoir density = {n_drain*1e-4:.3e} cm^-2")
print(f"mean |v_x| = {v*100:.3e} cm/s")
print(f"diffusivity D = {D*1e4:.1f} cm2/s")
print(f"backscattering length lam = {lam*1e9:.1f} nm")
print(f"L/lam = {ratio:.4f}")
print(f"lam/L = {1/ratio:.3f}")
print(f"transmission lam/(lam+L) = {trans:.4f}")
print(f"effective length L+lam = {(L+lam)*1e9:.1f} nm")
print(f"source injected flux a = {a*0.01:.3e} cm^-1 s^-1")
print(f"drain injected flux b = {b*0.01:.3e} cm^-1 s^-1")
print(f"net flux F = {F*0.01:.3e} cm^-1 s^-1")
print(f"density jump F/v at each end = {F/v*1e-4:.3e} cm^-2")
for name, value in zip(("0", "L/2", "L"), n_at):
    print(f"density at x = {name}: {value*1e-4:.3e} cm^-2")
print(f"current = {q*F:.3f} uA/um")
print(f"ballistic current = {q*(a-b):.3f} uA/um")
print(f"false current, reservoir densities at ends = {q*naive:.3f} uA/um")
for r, t_sim, d_sim in flights:
    print(f"carrier flights, L/lam = {r:.3f}: transmission {t_sim:.4f}"
          f" (formula {1/(1+r):.4f}), D/(v lam) {d_sim:.4f}")
print(f"all angles: transmission = {planar[0]:.4f}")
print(f"all angles: transmission change = {100*(planar[0]/trans-1):.2f} %")
print(f"all angles: local D / bulk D at mid-channel = {planar[1]:.3f}")
print(f"all angles: mean cos^2 at source edge = {planar[2]:.4f} (isotropic 0.5)")
print(f"relaxation time lam/(2v) = {relax*1e12:.3f} ps")
print(f"frequency where omega*tau = 1: {omega/(2*np.pi)*1e-12:.3f} THz")
print(f"size of alternating D / steady D there = {abs(ac_factor):.4f}")
print(f"tilt = {tilt_volt*1e3:.0f} mV, effective length ell = {ell*1e9:.2f} nm")
print(f"transmission with tilt = {t_tilt:.4f}")
print(f"degeneracy: injection speed change = {100*(v_degenerate-1):.2f} %")
print(f"degeneracy: Einstein ratio change = {100*(einstein-1):.2f} %")
print(f"nonparabolicity parameter = {alpha_ev:.1f} per eV (rough)")
print(f"nonparabolicity: injection speed change = {100*(v_nonpar-1):.2f} %")
print(f"barrier top above source Fermi level = {barrier/q:.4f} eV")
print(f"bare WKB tunnelling / thermal flux, rectangular barrier (reflection above the top left out) = {100*tunnel_flat:.2f} %")
print(f"quantum flux change, rounded barrier = {100*tunnel_round:.2f} %")
print(f"gate capacitance = {gate_cap*100:.1f} uF/cm2 (rough)")
print(f"potential from carriers' own density drop = {self_volt*1e3:.3f} mV")
print(f"transmission if mobility is halved = {t_half:.4f}")
print("no test failed")
```

Output:

```
channel length L = 30.0 nm
effective mass = 0.045 m0 (rough)
mobility = 8000 cm2/Vs (rough)
temperature = 300 K
thermal energy kT = 25.85 meV
source reservoir density = 1.000e+10 cm^-2
drain voltage = 50 mV
drain reservoir density = 1.446e+09 cm^-2
mean |v_x| = 2.536e+07 cm/s
diffusivity D = 206.8 cm2/s
backscattering length lam = 163.1 nm
L/lam = 0.1839
lam/L = 5.436
transmission lam/(lam+L) = 0.8446
effective length L+lam = 193.1 nm
source injected flux a = 1.268e+17 cm^-1 s^-1
drain injected flux b = 1.833e+16 cm^-1 s^-1
net flux F = 9.163e+16 cm^-1 s^-1
density jump F/v at each end = 3.613e+09 cm^-2
density at x = 0: 6.387e+09 cm^-2
density at x = L/2: 5.723e+09 cm^-2
density at x = L: 5.058e+09 cm^-2
current = 1.468 uA/um
ballistic current = 1.738 uA/um
false current, reservoir densities at ends = 9.449 uA/um
carrier flights, L/lam = 0.184: transmission 0.8447 (formula 0.8446), D/(v lam) 0.4985
carrier flights, L/lam = 1.000: transmission 0.5003 (formula 0.5000), D/(v lam) 0.5005
carrier flights, L/lam = 4.000: transmission 0.1992 (formula 0.2000), D/(v lam) 0.4997
all angles: transmission = 0.8296
all angles: transmission change = -1.78 %
all angles: local D / bulk D at mid-channel = 0.728
all angles: mean cos^2 at source edge = 0.4691 (isotropic 0.5)
relaxation time lam/(2v) = 0.322 ps
frequency where omega*tau = 1: 0.495 THz
size of alternating D / steady D there = 0.7071
tilt = 10 mV, effective length ell = 24.88 nm
transmission with tilt = 0.8676
degeneracy: injection speed change = 0.30 %
degeneracy: Einstein ratio change = 1.03 %
nonparabolicity parameter = 1.2 per eV (rough)
nonparabolicity: injection speed change = -3.69 %
barrier top above source Fermi level = 0.1001 eV
bare WKB tunnelling / thermal flux, rectangular barrier (reflection above the top left out) = 1.93 %
quantum flux change, rounded barrier = 10.05 %
gate capacitance = 1.0 uF/cm2 (rough)
potential from carriers' own density drop = 0.213 mV
transmission if mobility is halved = 0.7310
no test failed
```
